# Inert Dilution in TiCl4 Hydrolysis and ZnO Sulfidation

At fixed total pressure, a process engineer who treats carrier gas as thermodynamically neutral will misjudge how much TiCl4 can remain beside TiO2. One who has seen dilution help that reaction, and expects the same help in converting ZnO to ZnS, will add carrier gas and gain nothing at equilibrium, while cutting the rate at which H2S reaches the surface. The two reactions differ in one respect that matters here: whether they change the number of gas molecules.

\[
\mathrm{TiCl_4(g)+2H_2O(g)\rightleftharpoons TiO_2(s)+4HCl(g)},\qquad \Delta\nu=4-3=+1,
\]

\[
\mathrm{ZnO(s)+H_2S(g)\rightleftharpoons ZnS(s)+H_2O(g)},\qquad \Delta\nu=1-1=0.
\]

Here \(\Delta\nu\) counts gas molecules only. The comparison holds temperature \(T\), total pressure \(P\) and the supply of reactive gas fixed while inert gas is added. The gases are ideal, the solids are pure separate phases, ZnO is in excess, and a closed charge reaches equilibrium. Until side reactions are considered below, each reaction is treated alone.

## Why the gas count decides

Let \(n_i=n_{i0}+\nu_i\xi\) be the moles of reactive gas \(i\) at extent \(\xi\), with \(\nu_i\) negative for reactants. Let \(I\) be the moles of inert gas and \(N=\sum_i n_i+I\) the total. Sums and products run over reactive gases. With energies per molecule, the chemical potential is

\[
\mu_i=\mu_i^\circ+kT\ln\frac{n_iP}{NP^\circ},\qquad P^\circ=1\ \mathrm{bar}.
\]

The Gibbs energy is the sum of amount times chemical potential. Its derivative with respect to \(\xi\) contains \(\sum_i\nu_i\mu_i\), the constant contribution of the solids, and terms from differentiating the logarithms. Since \(dN/d\xi=\Delta\nu\), those last terms are

\[
kT\left[\sum_i n_i\left(\frac{\nu_i}{n_i}-\frac{\Delta\nu}{N}\right)-I\frac{\Delta\nu}{N}\right]
=kT\left[\Delta\nu-\frac{\Delta\nu}{N}\Big(\sum_i n_i+I\Big)\right]=0.
\]

When inert gas is present, its own term must be kept for this cancellation; with \(I=0\) the reactive terms cancel by themselves. What remains is the reaction free energy

\[
\Delta G=\Delta G^\circ+kT\ln Q,\qquad
Q=\left(\prod_i n_i^{\nu_i}\right)\left(\frac{P}{P^\circ N}\right)^{\Delta\nu}.
\]

Equilibrium means \(\Delta G=0\), or \(Q=K=e^{-\Delta G^\circ/kT}\). Suppose that inert gas raises \(N\) to \(DN\) before the reaction can respond. The \(n_i\) are unchanged, so

\[
\Delta G_{\rm diluted}-\Delta G_{\rm undiluted}=-\Delta\nu\,kT\ln D.
\]

Each reactive gas molecule has gained partial entropy \(k\ln D\), because its partial pressure has fallen by \(D\). Hydrolysis makes one extra gas molecule and collects this gain once. Sulfidation exchanges one molecule for another, so the gains cancel.

To find how far the equilibrium moves, differentiate \(\ln Q=\ln K\) with respect to \(I\). At fixed \(I\), \(\partial\ln Q/\partial\xi=\sum_i\nu_i^2/n_i-(\Delta\nu)^2/N\). At fixed \(\xi\), \(\partial\ln Q/\partial I=-\Delta\nu/N\). The total change must vanish, which gives

\[
\frac{d\xi}{dI}=\frac{\Delta\nu/N}{\displaystyle\sum_i\frac{\nu_i^2}{n_i}-\frac{(\Delta\nu)^2}{N}}.
\]

The denominator is positive. By the Cauchy–Schwarz inequality,

\[
(\Delta\nu)^2=\left(\sum_i\frac{\nu_i}{\sqrt{n_i}}\sqrt{n_i}\right)^2
\le\left(\sum_i\frac{\nu_i^2}{n_i}\right)\left(\sum_i n_i\right)
\le N\sum_i\frac{\nu_i^2}{n_i}.
\]

Equality in the first of these two bounds would need the same \(\nu_i/n_i\) for every gas, which is impossible when gases stand on both sides and their \(\nu_i\) differ in sign. The sign of the shift is therefore the sign of \(\Delta\nu\).

This favours solid TiO2 over the gases; it does not select rutile. The reaction free energies for forming rutile and anatase from the same gas contain the same \(kT\ln Q\). Their difference is the free-energy difference of the two solids, in which dilution does not appear.

## How large the effect is

Take 600 K, where \(kT=0.0517\) eV, and a total pressure of 1 Torr, so that \(P/P^\circ=1.333\times10^{-3}\). Rough hydrolysis parameters are \(\Delta H^\circ=-0.70\) eV and \(\Delta S^\circ=+0.70\) meV/K per reaction. Then

\[
\Delta G^\circ=-0.70-600(0.00070)=-1.12\ \mathrm{eV},\qquad K=2.56\times10^9.
\]

Feed one mole of TiCl4 and two of water, and let \(u=1-\xi\) be the unreacted fraction. The gas holds \(u\) moles of TiCl4, \(2u\) of water and \(4(1-u)\) of HCl, so \(N=4-u+I\). Substitution gives

\[
K=\frac{[4(1-u)]^4}{u(2u)^2}\frac{P}{P^\circ N}
=\frac{64(1-u)^4P}{P^\circ u^3(4-u+I)}.
\]

For \(u\ll1\), replace \(1-u\) by 1 and \(4-u\) by 4:

\[
u\simeq\left[\frac{64P}{P^\circ K(4+I)}\right]^{1/3}.
\]

Without inert gas this is \(u=2.03\times10^{-4}\). With 297 moles of inert gas, a feed that is 99% inert, it is \(4.80\times10^{-5}\). The final gas total has risen from about 4 to 301 moles, and the residue has fallen by \((301/4)^{1/3}\simeq4.22\). Conversion rises only from 99.980% to 99.995%. The cube root arises because TiCl4 and water run out together: three reactant molecules share the remaining scarcity.

The driving force moves more visibly. At half conversion the gas total rises from 3.5 to 300.5 moles, so \(D=85.9\) and the shift is

\[
-0.0517\ln(85.9)=-0.230\ \mathrm{eV}=-22.2\ \mathrm{kJ/mol}.
\]

For sulfidation, rough parameters are \(\Delta H^\circ=-0.80\) eV and \(\Delta S^\circ=-0.03\) meV/K. They give \(\Delta G^\circ=-0.80+600(0.00003)=-0.782\) eV and \(K=3.70\times10^6\). One mole of H2S leaves \(u\) moles of H2S and \(1-u\) of water. Since \(\Delta\nu=0\), both \(P\) and \(N\) drop out:

\[
K=\frac{1-u}{u}\quad\Longrightarrow\quad u=\frac{1}{1+K}=2.70\times10^{-7}.
\]

These parameters describe sphalerite ZnS. An error \(\delta\) in \(\Delta G^\circ\) multiplies this residue by \(e^{\delta/kT}\), about 1.5 for 0.02 eV, so only its order of magnitude is secure. Adding 99 moles of inert gas changes neither this residue nor the water-to-H2S ratio. If ZnO runs out, the two solids no longer coexist and this equation no longer fixes the gas ratio; the supply of oxide then limits the extent.

A reaction less one-sided than real hydrolysis shows the shift in the extent itself. Keep the hydrolysis stoichiometry and feed, but set \(\Delta G^\circ=0\) and \(P=P^\circ\). The same 297 moles of inert gas then raise the extent from 0.347 to 0.658.

## Fixed volume is a different experiment

If inert gas is pumped into a sealed vessel of volume \(V\), the total pressure rises. With amounts in moles and \(R\) the gas constant, \(P/N=RT/V\), and

\[
Q=\left(\prod_i n_i^{\nu_i}\right)\left(\frac{RT}{P^\circ V}\right)^{\Delta\nu}.
\]

Inert gas has disappeared from the condition. In the model case with \(\Delta G^\circ=0\), the extent stays at 0.347. This neglects the volume of the solid. The vessel reaches about 90 bar, and with the molar volume of rutile at 600 K the term \(v(P-P^\circ)\) would lower the extent slightly, to 0.345. The cause of the earlier shift is thus the lower partial pressure of the reactive gases, not the presence of a carrier. Lowering the total pressure without a carrier acts in the same direction.

## Where "unchanged" stops being true

The sulfidation result belongs to one ideal reaction. Steam can also oxidize sulfur:

\[
\mathrm{H_2S+2H_2O\rightleftharpoons SO_2+3H_2},\qquad\Delta\nu=+1.
\]

Let \(a\), \(w\) and \(y\) be the moles of H2S, water and SO2 per mole of H2S fed, so that hydrogen gas amounts to \(3y\). Hydrogen balance reads \(2a+2w+6y=2\), or \(a+w=1-3y\). Sulfidation equilibrium still requires \(w=Ka\). The gas total is \(N=a+w+4y+I=1+y+I\), and the oxidation constant \(K_S\) obeys

\[
K_S=\frac{y(3y)^3}{aw^2}\frac{P}{P^\circ N}.
\]

For small \(y\) and large \(K\), \(w\simeq1\) and \(a\simeq1/K\), so

\[
y\simeq\left[\frac{K_SP^\circ(1+I)}{27KP}\right]^{1/4}.
\]

With rough values \(\Delta H^\circ=2.10\) eV and \(\Delta S^\circ=0.60\) meV/K, \(K_S=2.4\times10^{-15}\). The SO2 amount is \(1.16\times10^{-5}\) per H2S fed without inert gas and \(3.67\times10^{-5}\) in the 99% inert feed, a rise by \(100^{1/4}\simeq3.16\). These are equilibrium limits. Handbook data, with \(\Delta H^\circ\) near 2.15 eV, lower both amounts by roughly 10 to 20% and leave their ratio unchanged. The water-to-H2S ratio remains \(3.70\times10^6\), yet most of the sulfur left in the gas is now SO2, and dilution increases it. Ideal sulfidation gains nothing from dilution; with this side reaction, sulfur capture becomes very slightly worse.

## What to do in a reactor

**Complete the hydrolysis with excess water first.** If the feed holds \(e\) extra moles of water, with \(e\gg2u\), the water left is about \(e\), and for small \(u\)

\[
K\simeq\frac{256}{ue^2}\frac{P}{P^\circ(4+e+I)}
\quad\Longrightarrow\quad
u\simeq\frac{256P}{P^\circ Ke^2(4+e+I)}.
\]

The residue now falls as \(1/K\) instead of \(K^{-1/3}\). For \(e=2\) and no inert gas, the example's numbers put it below \(10^{-11}\), far beyond what dilution achieved. This applies where excess water is acceptable to the film and substrate.

**Do not dilute H2S to improve its ideal equilibrium.** The impact rate on a surface is proportional to partial pressure. For 10 sites per nm², pure H2S at 1 Torr and 600 K gives \(2.5\times10^5\) impacts per site per second; 99% dilution leaves \(2.5\times10^3\). These are impacts, not reactions, but an exposure limited by the rate of impacts would need about 100 times as long. Carrier gas may still be needed for transport or purging.

**Keep equilibrium apart from cycle performance.** A deposition cycle with flowing gas is not a closed charge at equilibrium. Precursor arriving after the surface has saturated leaves unused, so the unused fraction of a pulse can be anywhere up to one. The residues above are not forecasts of precursor use.

The size of some other omissions can be estimated. An error \(\delta\) in \(\Delta G^\circ\) multiplies the small hydrolysis residue of the 1:2 feed by \(e^{\delta/3kT}\). For rutile grains of radius 5 nm, with a rough surface energy of 1 J/m² and a volume of 0.031 nm³ per formula unit, the curvature energy \(2\gamma v/r\) is 0.077 eV. It raises the undiluted residue to \(3.3\times10^{-4}\) but leaves the dilution gain at 4.22. If the reaction parameters refer to 298 K, a rough heat-capacity change of 0.10 meV/K shifts \(\Delta G^\circ\) by −0.012 eV and lowers the residue to \(1.9\times10^{-4}\). A second virial coefficient of size 1000 cm³/mol gives a gas imperfection of about \(3\times10^{-5}\), negligible beside these.

The numerical output below lists the inputs and the main results.

## Table of computed values

```
Temperature: 600 K; kT: 0.05170 eV
Total pressure: 1.0 Torr; P/P0: 1.33322e-03
Hydrolysis dH: -0.70 eV; dS: 0.70 meV/K
Sulfidation dH: -0.80 eV; dS: -0.03 meV/K
Hydrolysis dG0: -1.1200 eV; K: 2.556e+09
Sulfidation dG0: -0.7820 eV; K: 3.703e+06
Inert moles: hydrolysis 297, sulfidation 99
TiCl4 residue, 0% inert feed: 2.0278e-04
TiCl4 residue, 99% inert feed: 4.8041e-05
TiCl4 residue reduction factor: 4.221
TiCl4 conversion, 0% inert: 99.9797 %
TiCl4 conversion, 99% inert: 99.9952 %
H2S residue, 0% inert feed: 2.7008e-07
H2S residue, 99% inert feed: 2.7008e-07
Half-conversion D, hydrolysis: 85.857
Half-conversion D, sulfidation: 100.000
Hydrolysis dG shift: -0.2302 eV = -22.21 kJ/mol
Sulfidation dG shift: 0.0000 eV
Model dG0=0, P=P0, extent undiluted: 0.3473
Model extent, diluted at fixed P: 0.6582
Model extent, inert at fixed V: 0.3473
SO2 reaction dH: 2.10 eV; dS: 0.60 meV/K
SO2 reaction K: 2.425e-15
S2 reaction dH: 1.80 eV; dS: 0.80 meV/K
With SO2, 0% inert: H2O/H2S = 3.703e+06
  SO2 per H2S fed: 1.161e-05; gas S (H2S+SO2): 1.188e-05
  Estimated S2/SO2 pressure ratio: 3.2e-08
With SO2, 99% inert: H2O/H2S = 3.703e+06
  SO2 per H2S fed: 3.672e-05; gas S (H2S+SO2): 3.699e-05
  Estimated S2/SO2 pressure ratio: 1.0e-07
SO2 amount growth on dilution: 3.162
Grain radius: 5.0 nm
Surface energy: 1.0 J/m2
TiO2 formula volume: 0.031 nm3
Grain curvature energy: 0.0774 eV
Grain TiCl4 residue, 0% inert: 3.339e-04
Grain residue reduction factor: 4.221
Heat-capacity change: 0.10 meV/K
Heat-capacity dG shift: -0.0118 eV
Residue with heat-capacity shift: 1.880e-04
Virial coefficient size: 1000 cm3/mol
Gas imperfection |B|P/RT: 2.67e-05
Surface site density: 10.0 per nm2
H2S impacts per site, pure feed: 2.46e+05 1/s
H2S impacts per site, 99% inert: 2.46e+03 1/s
```
